# When Interface Energy Keeps an Ultrathin Laminate Layer Amorphous: verification in Python

```python
# Result under test: a layer between two inert faces cannot lower its free
# energy by crystallising, in any shape, if thickness <= d_star, where
#   d_star = [min(D1, c) + min(D2, c)] / g .
# g: bulk free-energy gain per volume; c: crystal/amorphous boundary energy;
# D1, D2: cost per area of replacing amorphous by crystal at each face.
# Above d_star a nucleation barrier remains; it diverges at d_star and, for
# equal faces and a nucleus spanning the layer, has a minimum at 2*d_star.
# Working units: nm, J/m^2, J/(m^2 nm); energy unit J/m^2 * nm^2 = 1e-18 J.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm

g, c, D = 0.80, 0.25, 0.20
temperature = 773.0
to_ev = 1e-18 / const.e
kT = const.k * temperature / const.e
s = D / c
alpha = np.arcsin(s)
kappa = g / c
d_star = 2 * min(D, c) / g
r_bulk = 2 * c / g

# Every crystal pattern on a 4 x 4 cross-section, periodic sideways.
codes = np.arange(2**16)
cells = ((codes[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
side_walls = (cells != np.roll(cells, 1, axis=2)).sum(axis=(1, 2))
flat_walls = (cells[:, 1:] != cells[:, :-1]).sum(axis=(1, 2))
face_cells = cells[:, 0].sum(axis=1) + cells[:, -1].sum(axis=1)
surface_cost = c * (side_walls + flat_walls) + D * face_cells
crystal_cells = cells.sum(axis=(1, 2))
threshold_gain = 2 * D / 4
assert (surface_cost - 0.99 * threshold_gain * crystal_cells).min() > -1e-12
assert (surface_cost - 1.01 * threshold_gain * crystal_cells).min() < -1e-4


def best_layering(thickness, bottom, top, count=400):
    """Lowest energy per area over all stacks of amorphous/crystal slices."""
    gain = g * thickness / count
    amorphous, crystal = 0.0, bottom - gain
    for _ in range(count - 1):
        amorphous, crystal = (min(amorphous, crystal + c),
                              min(crystal, amorphous + c) - gain)
    return min(amorphous, crystal + top)


for bottom, top in ((0.20, 0.20), (0.40, 0.10), (0.40, 0.50), (-0.05, 0.20)):
    limit = (min(bottom, c) + min(top, c)) / g
    assert best_layering(0.98 * limit, bottom, top) > -1e-10
    assert best_layering(1.02 * limit, bottom, top) < -1e-5
# If the two face costs sum to less than zero, no thickness is protected.
assert best_layering(0.01, -0.10, 0.05) < 0


def nucleus(mid_radius):
    """Stationary spanning nucleus, integrated from midplane to a face."""
    def slope(angle, y):
        arc = 1 / (kappa - np.cos(angle) / y[1])
        dz = np.cos(angle) * arc
        return [dz, -np.sin(angle) * arc, 2 * np.pi * y[1] * arc,
                np.pi * y[1]**2 * dz, arc, y[1] * dz]
    sol = solve_ivp(slope, (0, alpha), [0, mid_radius, 0, 0, 0, 0],
                    method="DOP853", rtol=1e-11, atol=1e-13)
    assert sol.success
    z, rim, area, volume, length, section = sol.y[:, -1]
    energy = 2*c*area + 2*D*np.pi*rim**2 - 2*g*volume
    # First-order energy change when the whole wall is shifted outward.
    force = 2*c*length + 2*D*rim - 2*g*section
    return 2 * z, energy, force, rim


def spanning_barrier(thickness):
    log_radius = brentq(lambda u: nucleus(np.exp(u))[0] - thickness,
                        np.log(1.95 / kappa), np.log(1e5 / kappa), xtol=1e-13)
    _, energy, force, rim = nucleus(np.exp(log_radius))
    assert abs(force) < 1e-7 * D * rim
    return energy


def cylinder_bound(thickness):
    return np.pi * thickness**2 * c**2 / (g * thickness - 2 * D)


bulk_barrier = 16 * np.pi * c**3 / (3 * g**2)
cut_saving = (2 + s) * (1 - s)**2 / 4
cap_barrier = bulk_barrier * (1 - cut_saving)
minimum_barrier = bulk_barrier * (1 - 2 * cut_saving)
at_minimum = spanning_barrier(2 * d_star)
assert abs(at_minimum / minimum_barrier - 1) < 1e-7
assert spanning_barrier(1.98 * d_star) > at_minimum
assert spanning_barrier(2.02 * d_star) > at_minimum

edge_tension = c**2 / g * (alpha + np.sin(alpha) * np.cos(alpha))
near = 1.002 * d_star
divergent_law = np.pi * edge_tension**2 / (g * (near - d_star))
near_ratio = spanning_barrier(near) / divergent_law
assert abs(near_ratio - 1) < 0.02

# Cylinder barrier by direct search over radius.
trial = 1.5 * d_star
search = minimize_scalar(
    lambda r: -(2*np.pi*r*trial*c + np.pi*r**2*(2*D - g*trial)),
    bounds=(0, 20), method="bounded")
assert abs(-search.fun / cylinder_bound(trial) - 1) < 1e-7


def cap_trial(cut):
    """Barrier of a sphere cut by one face; cut is distance/radius."""
    area = quad(lambda z: 2 * np.pi, -cut, 1)[0]
    volume = quad(lambda z: np.pi * (1 - z*z), -cut, 1)[0]
    surface = c * area + D * np.pi * (1 - cut**2)
    return 4 * surface**3 / (27 * (g * volume)**2)


cap_search = minimize_scalar(cap_trial, bounds=(0, 0.99), method="bounded")
assert abs(cap_search.x - s) < 1e-4
assert abs(cap_search.fun / cap_barrier - 1) < 1e-7

# Nucleation-time model: sites * frequency * Boltzmann factors.
site_density, frequency, jump_barrier, area_nm2 = 28.0, 1e13, 1.0, 1e6
thicknesses = np.array([0.55, 0.60, 0.75, 1.00])
barriers = np.array([spanning_barrier(d) for d in thicknesses])
bounds = cylinder_bound(thicknesses)
assert np.all(barriers < bounds) and np.all(np.diff(barriers) < 0)
times = np.exp((barriers * to_ev + jump_barrier) / kT) / (
    site_density * thicknesses * area_nm2 * frequency)

# Neglected effects, using rough round parameters.
young, poisson, strain = 200.0, 0.25, 0.02
strain_cost = young / (1 - poisson) * strain**2
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
elastic = minimize_scalar(lambda e: lame/2*(2*strain + e)**2
                         + shear*(2*strain**2 + e**2))
assert abs(elastic.fun / strain_cost - 1) < 1e-7
solute = 0.10
mixing = -(solute*np.log(solute) + (1-solute)*np.log(1-solute))
mixing_cost = site_density * kT * mixing / to_ev
melting = 3000.0
g_room = g * (melting - 300) / (melting - temperature)
overlap_length = 0.20
d_overlap = brentq(lambda d: 2*D*(1-np.exp(-d/overlap_length))-g*d, 0.1, 1)
mean_thickness, roughness = 0.40, 0.10
thick_fraction = norm.sf((d_star - mean_thickness) / roughness)
growth_per_cycle, plane_spacing = 0.10, 0.26

print(f"bulk gain g = {g:.2f} J/(m^2 nm)")
print(f"crystal/amorphous boundary energy c = {c:.2f} J/m^2")
print(f"excess cost D per face = {D:.2f} J/m^2; both faces = {2*D:.2f} J/m^2")
print(f"ratio D/c = {s:.2f}; alpha = {alpha:.4f} rad")
print(f"anneal temperature = {temperature:.0f} K; kT = {kT:.4f} eV")
print(f"threshold d_star = {d_star:.3f} nm")
print(f"largest possible threshold 2c/g = {r_bulk:.3f} nm")
print(f"growth per cycle = {growth_per_cycle:.2f} nm")
print(f"threshold in cycles = {d_star/growth_per_cycle:.1f}")
print(f"edge tension at d_star = {edge_tension:.4f} J/m^2 nm")
print(f"barrier / divergent law at 1.002 d_star = {near_ratio:.4f}")
print(f"bulk spherical barrier = {bulk_barrier*to_ev:.3f} eV")
print(f"one-face cap barrier = {cap_barrier*to_ev:.3f} eV")
print(f"one-face cap fits above = {r_bulk*(1+s):.3f} nm")
print(f"minimum spanning barrier = {minimum_barrier*to_ev:.3f} eV")
print(f"thickness at that minimum = {2*d_star:.3f} nm")
print(f"assumed site density = {site_density:.0f} per nm^3")
print(f"assumed attempt frequency = {frequency:.1e} per s")
print(f"assumed jump barrier = {jump_barrier:.2f} eV")
print(f"area for nucleation time = {area_nm2/1e6:.1f} um^2")
for d, b, u, t in zip(thicknesses, barriers, bounds, times):
    print(f"d = {d:.2f} nm: barrier = {b*to_ev:.3f} eV, "
          f"cylinder bound = {u*to_ev:.3f} eV, time = {t:.1e} s")
print(f"Young modulus = {young:.0f} GPa; Poisson ratio = {poisson:.2f}")
print(f"in-plane strain = {strain:.3f}")
print(f"strain cost = {strain_cost:.3f} J/(m^2 nm)")
print(f"d_star with strain = {2*D/(g-strain_cost):.3f} nm")
print(f"solute fraction = {solute:.2f}")
print(f"full unmixing cost = {mixing_cost:.3f} J/(m^2 nm)")
print(f"whole-layer break-even with full unmixing = {2*D/(g-mixing_cost):.3f} nm")
print(f"whole-layer break-even with strain and full unmixing = {2*D/(g-strain_cost-mixing_cost):.3f} nm")
print(f"assumed melting temperature = {melting:.0f} K")
print(f"g at 300 K, linear estimate = {g_room:.3f} J/(m^2 nm)")
print(f"d_star at 300 K = {2*D/g_room:.3f} nm")
print(f"interface overlap length = {overlap_length:.2f} nm")
print(f"d_star with overlap = {d_overlap:.3f} nm")
print(f"rough layer: mean = {mean_thickness:.2f} nm, "
      f"standard deviation = {roughness:.2f} nm")
print(f"area fraction thicker than d_star = {100*thick_fraction:.1f} %")
print(f"assumed atomic plane spacing = {plane_spacing:.2f} nm")
print(f"d_star in atomic planes = {d_star/plane_spacing:.1f}")
print("every check passed")
```

Output:

```
bulk gain g = 0.80 J/(m^2 nm)
crystal/amorphous boundary energy c = 0.25 J/m^2
excess cost D per face = 0.20 J/m^2; both faces = 0.40 J/m^2
ratio D/c = 0.80; alpha = 0.9273 rad
anneal temperature = 773 K; kT = 0.0666 eV
threshold d_star = 0.500 nm
largest possible threshold 2c/g = 0.625 nm
growth per cycle = 0.10 nm
threshold in cycles = 5.0
edge tension at d_star = 0.1099 J/m^2 nm
barrier / divergent law at 1.002 d_star = 1.0041
bulk spherical barrier = 2.553 eV
one-face cap barrier = 2.482 eV
one-face cap fits above = 1.125 nm
minimum spanning barrier = 2.410 eV
thickness at that minimum = 1.000 nm
assumed site density = 28 per nm^3
assumed attempt frequency = 1.0e+13 per s
assumed jump barrier = 1.00 eV
area for nucleation time = 1.0 um^2
d = 0.55 nm: barrier = 7.193 eV, cylinder bound = 9.268 eV, time = 1.7e+33 s
d = 0.60 nm: barrier = 4.292 eV, cylinder bound = 5.515 eV, time = 1.9e+14 s
d = 0.75 nm: barrier = 2.700 eV, cylinder bound = 3.447 eV, time = 6.3e+03 s
d = 1.00 nm: barrier = 2.410 eV, cylinder bound = 3.064 eV, time = 6.1e+01 s
Young modulus = 200 GPa; Poisson ratio = 0.25
in-plane strain = 0.020
strain cost = 0.107 J/(m^2 nm)
d_star with strain = 0.577 nm
solute fraction = 0.10
full unmixing cost = 0.097 J/(m^2 nm)
whole-layer break-even with full unmixing = 0.569 nm
whole-layer break-even with strain and full unmixing = 0.671 nm
assumed melting temperature = 3000 K
g at 300 K, linear estimate = 0.970 J/(m^2 nm)
d_star at 300 K = 0.412 nm
interface overlap length = 0.20 nm
d_star with overlap = 0.446 nm
rough layer: mean = 0.40 nm, standard deviation = 0.10 nm
area fraction thicker than d_star = 15.9 %
assumed atomic plane spacing = 0.26 nm
d_star in atomic planes = 1.9
every check passed
```
